# Gate-defined edge depletion of a two-dimensional electron gas

## Statement

A thin metallic gate and a two-dimensional electron gas lie in the plane $y=0$, with relative permittivity $\kappa_1$ on the side $y>0$ and $\kappa_2$ on the side $y<0$. All quantities are in SI units, $e>0$, and

$$\varepsilon=\varepsilon_0(\kappa_1+\kappa_2).$$

The gate is held at the potential $-U$, with $U=-V_g>0$, relative to the gas. It ends at $x=-l$. A uniform positive sheet charge $en_0$ fills the plane to the right of the gate. The gas is metallic, which means that its potential is constant and set to zero. Then the strip $-l<x<l$ is empty, and for $x>l$

$$n(x)=n_0\sqrt{\frac{x-l}{x+l}},\qquad l=\frac{\varepsilon U}{\pi e n_0}.$$

The origin is the centre of the strip and moves with $U$. The distance from the gate edge, $s=x+l$, has a fixed origin and gives

$$n=n_0\sqrt{1-q},\qquad q=\frac{2l}{s}=\frac{2\varepsilon U}{\pi e n_0 s}\qquad(q<1),$$

and $n=0$ for $q\ge 1$. Every parameter acts through $q$, apart from the prefactor $n_0$.

## Limits by parameter

Each row varies one parameter and holds the others fixed. The threshold is its value at $q=1$.

| Parameter | Threshold | Weak depletion, $q\to0$ | Near threshold, $q\to1$ |
|---|---|---|---|
| $s$ | $s_c=2l$ | $n_0\left(1-\frac{l}{s}-\frac{l^2}{2s^2}\right)$ | $n_0\sqrt{\frac{\delta}{2l}}\left(1-\frac{\delta}{4l}\right)$, $\delta=s-2l$ |
| $U$ | $U_c=\frac{\pi e n_0 s}{2\varepsilon}$ | $n_0\left(1-\frac{U}{2U_c}-\frac{U^2}{8U_c^2}\right)$ | $n_0\sqrt{1-U/U_c}$ |
| $n_0$ | $n_c=\frac{2\varepsilon U}{\pi e s}$ | $n_0-\frac{n_c}{2}-\frac{n_c^2}{8n_0}$ | $\sqrt{n_c\nu}\left(1+\frac{\nu}{2n_c}\right)$, $\nu=n_0-n_c$ |
| $\varepsilon$ | $\varepsilon_c=\frac{\pi e n_0 s}{2U}$ | $n_0\left(1-\frac{\varepsilon}{2\varepsilon_c}-\frac{\varepsilon^2}{8\varepsilon_c^2}\right)$ | $n_0\sqrt{1-\varepsilon/\varepsilon_c}$ |

In the strip-centred coordinate the tail is

$$n=n_0\left(1-\frac{l}{x}+\frac{l^2}{2x^2}-\dots\right).$$

The second-order term differs from that in $s$ because the origins differ by $l$.

**Crossover.** The leading edge form $n_0\sqrt{\delta/2l}$ meets the bulk value $n_0$ at $\delta=2l$. This is $s=4l$, or $x=3l$, where $q=1/2$ and $n=n_0/\sqrt2$. In the other parameters $q=1/2$ corresponds to $U=U_c/2$, $n_0=2n_c$ and $\varepsilon=\varepsilon_c/2$.

**Permittivity ratio.** Let $l_1$ be the length obtained from $\kappa_1$ alone. Then $l=l_1(1+\kappa_2/\kappa_1)$. The limit $\kappa_2/\kappa_1\to0$ leaves the dielectric half-space alone, and equal permittivities give $l=2l_1$.

## Numbers for an in-plane-gated Si/SiGe Hall bar

The model bar has gas and gate on the surface, vacuum above, and a single permittivity below. It is treated near one gate, with the gas extending without limit away from it. For the whole half-space the model assumes the static dielectric constant of Si, 11.7 (compiled value, Ioffe Institute, 300 K), also for a gas at zero temperature. The assumed density is $n_0=$ 4 × 10¹¹ cm$^{-2}$, and the gate is at $U=$ 1 V.

- Half-width: $l=$ 55.9 nm. Depleted width: $2l=$ 112 nm.
- Crossover distance from the gate edge: $4l=$ 223 nm.
- Half-width without the vacuum term: $l_1=$ 51.5 nm. The vacuum adds 8.55 % to it.
- Distance from the gate edge at which $n$ reaches 0.99 $n_0$: 5610 nm.
- Gate voltage magnitude that depletes the point $s=$ 250 nm: $U_c=$ 2.24 V.

| $s$ (nm) | $n/n_0$ | Edge form $\sqrt{\delta/2l}$ | Tail form $1-l/s$ |
|---|---|---|---|
| 125 | 0.326 | 0.345 | 0.553 |
| 250 | 0.744 | 1.11 | 0.777 |
| 2000 | 0.972 | 4.11 | 0.972 |

The edge form is the closer of the two in the first row, and the tail form is the closer in the last.

**Scale of the metallic premise.** In a zero-temperature gas with local chemical potential $\mu(n)$, equilibrium keeps $\mu(n)-e\phi$ constant. The potential therefore varies by $\Delta\mu/e$ between edge and bulk, where $\Delta\mu=\mu(n_0)-\mu(0)$. The metallic premise drops this variation against $U$. For an assumed $\Delta\mu=$ 2 meV the ratio $\Delta\mu/(eU)$ is 0.00200. It reaches one at $U=$ 2.00 mV, so the small-$U$ limits above presuppose $U\gg\Delta\mu/e$.

## Proofs

### Dimensional analysis

Reflection $\phi(x,-y)=\phi(x,y)$ extends a solution from $y>0$ to $y<0$. The two normal fields at the plane are then opposite, and Gauss's law gives the sheet charge $\sigma=\varepsilon E_y(x,0^+)$. In the empty strip $\sigma=en_0$, so

$$E_y=E_0=\frac{en_0}{\varepsilon}.$$

The potential problem contains $U$ and $E_0$, which form one length, $U/E_0$. Hence $l=CU/E_0$ and $n/n_0=f(x/l)$. The number $C$ and the function $f$ require the solution of Laplace's equation.

### Field for a trial width

Let the strip be $-a<x<a$ and $\zeta=x+iy$. The function $\mathcal E=E_x-iE_y$ is analytic for $y>0$. It has $E_x=0$ on both conductors and $E_y=E_0$ on the strip. The solutions that vanish at infinity, with at most inverse-square-root edge singularities, are

$$\mathcal E=-iE_0\left[1-\frac{\zeta-c}{\sqrt{\zeta^2-a^2}}\right],\qquad c\ \text{real}.$$

The root behaves as $\zeta$ at infinity and equals $i\sqrt{a^2-x^2}$ on the strip, which verifies the boundary conditions. For completeness, multiply the difference of two solutions by $\sqrt{\zeta^2-a^2}$. The product is imaginary on the whole real axis. By Schwarz reflection it extends to an entire function that grows more slowly than $\zeta$, so by Liouville's theorem it is a constant. A change of $c$ accounts for it.

On the strip $E_x=E_0(x-c)/\sqrt{a^2-x^2}$. The voltage is therefore

$$U=-\int_{-a}^{a}E_x\,dx=\pi E_0c.$$

On the gas $\sigma=e(n_0-n)$, which gives

$$n=n_0\frac{x-c}{\sqrt{x^2-a^2}}.$$

### Equilibrium fixes the width

If $a<c$, the density is negative near the edge, which is excluded. If $a>c$, then $E_x\to+\infty$ as the edge is approached from the strip. The force on an electron points out of the gas, so the strip would fill. Equilibrium leaves $a=c=l$, with

$$l=\frac{U}{\pi E_0}=\frac{\varepsilon U}{\pi en_0}.$$

Hence $C=1/\pi$, and the density reduces to the stated profile. On the strip $E_x=-E_0\sqrt{(l-x)/(l+x)}$, which vanishes at the edge of the gas and pushes electrons towards it.

### Coulomb check

A line charge $\lambda$ in the plane produces the in-plane field $\lambda/(\pi\varepsilon r)$ at distance $r$. At $x=0$ the strip contributes nothing, by symmetry. Pairing the charges at $\pm t$ gives

$$E_x(0)=-\frac{E_0}{\pi}\int_l^\infty\left[\sqrt{\frac{t+l}{t-l}}-\sqrt{\frac{t-l}{t+l}}\right]\frac{dt}{t}
=-\frac{E_0}{\pi}\int_l^\infty\frac{2l\,dt}{t\sqrt{t^2-l^2}}=-E_0,$$

in agreement with the strip field.

### Expansions

Weak depletion follows from $\sqrt{1-q}=1-q/2-q^2/8-\dots$. Near the edge,

$$\frac{n}{n_0}=\sqrt{\frac{\delta}{2l+\delta}}=\sqrt{\frac{\delta}{2l}}\left(1-\frac{\delta}{4l}+\dots\right).$$

For varying $n_0$, expand $n=\sqrt{n_0(n_0-n_c)}=\sqrt{\nu(n_c+\nu)}$ in $\nu/n_c$.

### Charge missing from the tail

Integration of the profile gives

$$\int_l^X(n_0-n)\,dx=n_0\left[X-l-\sqrt{X^2-l^2}+l\,\operatorname{arcosh}\frac Xl\right].$$

For $X\gg l$ this becomes

$$n_0l\left[\ln\frac{2X}{l}-1+\frac{l}{2X}+\dots\right].$$

The $l/x$ tail thus makes the missing charge grow logarithmically with $X$, and the edge has no finite total deficit in the half-plane model.